# Point-group symmetry breaking in real restricted Hartree–Fock theory, part 2

Must Hartree–Fock orbitals carry labels of irreducible representations (irreps) of the nuclear point group \(G\)?

**Conventions.** A closed-shell determinant has \(n\) real, doubly occupied orbitals (real restricted Hartree–Fock, RHF) in an orthonormalised finite basis. There \(g\in G\) acts by an orthogonal matrix \(D(g)\), leaving \(h\) and the repulsion integrals \((pq|rs)\) unchanged. The orthogonal matrix \(C\) holds occupied orbitals (\(i,j\)) first as \(C_o\), then virtual ones (\(a,b\)); orbital energies are \(\varepsilon\). Energies are in hartree (Eh) unless marked. \(P=2C_oC_o^{T}\) is invariant if \(D(g)PD(g)^T=P\) for all \(g\).

\[ E[P]=\operatorname{tr}Ph+W(P,P)+E_{\rm nuc},\qquad W(P,Q)=\tfrac12\operatorname{tr}P\,\mathcal G[Q], \]
\[ \mathcal G[Q]_{pq}=\sum_{rs}Q_{rs}\big[(pq|rs)-\tfrac12(pr|qs)\big]. \]
\[ E[P+\delta]=E[P]+\operatorname{tr}F[P]\,\delta+W(\delta,\delta),\qquad F[P]=h+\mathcal G[P]. \tag{1} \]

The stability matrix is
\[ M_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+4(ai|bj)-(ab|ij)-(aj|bi) \]

**Example.** H\(_6\) is a regular hexagon of side \(R\), with \(G=D_{6h}\) acting through \(r_m: j\to j+m\) and \(s_m: j\to m-j\), modulo 6. Its symmetric determinant \(P_0\), energy \(E_0\), is \(a_{1g}^2e_{1u}^4\). Turning each \(e_{1u}\) orbital by \(\theta\) into an \(e_{2g}\) orbital is a \(b_{2u}\) rotation that keeps \(H=\{r_0,r_2,r_4,s_1,s_3,s_5\}\). In the minimal basis (STO-3G), with \(u=2\sin^2\theta\), \(\lambda\) the \(b_{2u}\) eigenvalue of \(M\) and \(b\) a constant,
\[ E(\theta)=E_0+2\lambda u+bu^2, \tag{2} \]
and for \(b>0\), \(-2b<\lambda<0\) a broken solution has
\[ u^*=-\lambda/b,\qquad \Delta E=2\lambda u^*+bu^{*2}=-\lambda^2/b. \tag{3} \]
At \(R=3.2\) Å its \(e_{2g}\) weight \(\operatorname{tr}\Pi P/2=u^*=0.2218\) (\(\Pi\) projects on \(e_{2g}\)) is not an integer, which excludes \(D_{6h}\) labels.

The Pariser–Parr–Pople (PPP) model, with hopping \(t\), repulsions \(\gamma_{1k}\) and \(g=\gamma_{12}-\gamma_{14}\), gives \(\lambda=2t-g/3\), \(b=\frac23g\).

**The theorem**, under these conventions, begins:

(a) If \(P\) is invariant, \(F[P]\) commutes with all \(D(g)\) and its eigenvectors can be chosen within irreps. If also \(\varepsilon_n<\varepsilon_{n+1}\), the aufbau density built from \(F[P]\) is invariant.

(b) At an invariant \(P\) the gradient is totally symmetric. A determinant stationary among invariant determinants is a Hartree–Fock solution.

(c) At such a solution \(P_0\), \(M\) is block-diagonal in irreps. If a block that is not totally symmetric has a negative eigenvalue, non-invariant determinants of lower energy exist arbitrarily close to \(P_0\), and a Hartree–Fock solution of lower energy exists. If \(P_0\) is the lowest invariant determinant, that solution is not invariant.

For groups with complex irreps, "irrep" means a representation irreducible over the real numbers.

**Proof of (a).** Write \(T_{pqrs}=(pq|rs)-\frac12(pr|qs)\). Invariance of the integrals means \(T_{pqrs}=\sum D_{pp'}D_{qq'}D_{rr'}D_{ss'}T_{p'q'r's'}\). Then

\[ \mathcal G[DPD^T]_{pq}=\sum T_{pqrs}D_{rt}D_{sw}P_{tw}=\sum D_{pp'}D_{qq'}T_{p'q'tw}P_{tw}, \]

because \(\sum_rD_{rr'}D_{rt}=\delta_{r't}\) and likewise for \(s\). With \(DhD^T=h\) this is \(F[DPD^T]=DF[P]D^T\). For invariant \(P\) it reads \(FD=DF\), so \(D\) maps each eigenspace of \(F\) into itself. An invariant subspace of an orthogonal representation splits into irreducible ones, and basis vectors of these are labelled eigenvectors. If \(\varepsilon_n<\varepsilon_{n+1}\) the occupied space is a sum of complete eigenspaces, hence invariant, and so is its projector. ∎

The hypothesis is on \(P\), and the Hamiltonian does not supply it. Occupying \(a_{1g}\), one \(e_{1u}\) and one \(e_{2g}\) orbital of H\(_6\) at 3.2 Å gives labelled orbitals but a non-invariant \(P\). The largest element of \(DFD^T-F\) depends on which members of the degenerate pairs are taken, and is 0.162 Eh for those the program picks. When the hypothesis holds the loop closes: at 2.0 Å in the 6-31G basis, eight unconstrained Roothaan steps from the invariant core-Hamiltonian density leave an asymmetry of \(5\times10^{-15}\) in \(P\). Even then only a choice of orbitals is labelled, since \(C_o\to C_oU\) with \(U\) orthogonal leaves \(P\) and \(E\) unchanged and in general destroys the labels.

**The second-order energy.** Rotate \(C\to Ce^{K}\) with \(K_{ai}=\kappa_{ai}=-K_{ia}\), so that \(\varphi_i\to\varphi_i+\sum_a\kappa_{ai}\varphi_a+\dots\). Occupied–occupied and virtual–virtual rotations leave \(P\) unchanged, so \(\kappa\) covers all nearby determinants. In the orbital basis \(P=2e^KNe^{-K}\) with \(N=\mathrm{diag}(1_o,0_v)\), and \(e^KNe^{-K}=N+[K,N]+\frac12[K,[K,N]]+\dots\). In block form,

\[ K=\begin{pmatrix}0&-\kappa^T\\ \kappa&0\end{pmatrix},\qquad A\equiv[K,N]=\begin{pmatrix}0&\kappa^T\\ \kappa&0\end{pmatrix},\qquad KA=-AK=\begin{pmatrix}-\kappa^T\kappa&0\\0&\kappa\kappa^T\end{pmatrix}. \]

So \(\delta_1P=2A\) and \(\delta_2P=[K,A]=2KA\). In (1) the first-order term is \(\operatorname{tr}F\delta_1P=4\sum F_{ai}\kappa_{ai}\). The second-order terms are \(\operatorname{tr}F\delta_2P+W(\delta_1P,\delta_1P)\). Choosing orbitals that diagonalise the occupied and virtual blocks of \(F\), the first is \(2\sum(\varepsilon_a-\varepsilon_i)\kappa_{ai}^2\). In the second, \(\delta_1P\) has elements \(2\kappa_{ai}\) at \((a,i)\) and \((i,a)\). The Coulomb part \(\frac12\sum\delta_{pq}\delta_{rs}(pq|rs)\) has four equal index orders and gives \(\frac12\cdot4\cdot4\,\kappa_{ai}\kappa_{bj}(ai|bj)\). The exchange part \(-\frac14\sum\delta_{pq}\delta_{rs}(pr|qs)\) gives \((ab|ij)\) for the orders \((ai,bj)\) and \((ia,jb)\) and \((aj|bi)\) for \((ai,jb)\) and \((ia,bj)\), in total \(-\frac14\cdot4\,\kappa_{ai}\kappa_{bj}[2(ab|ij)+2(aj|bi)]\). Collecting,

\[ E(\kappa)=E_0+4\sum_{ai}F_{ai}\kappa_{ai}+2\,\kappa^TM\kappa+O(\kappa^3), \tag{4} \]

with the symmetric matrix \(M\) stated at the start. Stationarity is \(F_{ai}=0\), equivalently \([F,P]=0\), the Hartree–Fock condition. For H\(_6\) at 3.2 Å a quarter of the finite-difference Hessian differs from \(M\) by at most \(2.7\times10^{-7}\) Eh per element.

**Proof of (b).** For invariant \(P\), \(U=C^TDC\) commutes with \(N\), so \(U=\mathrm{diag}(D_o,D_v)\). Then \(Ue^KNe^{-K}U^T=e^{UKU^T}Ne^{-UKU^T}\), and \(UKU^T\) has the form of \(K\) with \(\kappa\to D_v\kappa D_o^T\equiv\mathcal R(g)\kappa\). The \(\mathcal R(g)\) form an orthogonal representation on the amplitudes, \(DP(\kappa)D^T=P(\mathcal R\kappa)\), and invariance of the energy gives \(E(\mathcal R\kappa)=E(\kappa)\). This holds order by order in \(\kappa\). At first order the gradient \(w_{ai}=4F_{ai}\) obeys \(w\cdot\mathcal R\kappa=w\cdot\kappa\) for all \(\kappa\), so \(\mathcal R^Tw=w\) and \(w\) is totally symmetric. A totally symmetric \(\kappa\) keeps \(P(\kappa)\) invariant. If \(E\) is stationary among invariant determinants, \(w\cdot\kappa=0\) for all such \(\kappa\), and the choice \(\kappa=w\) gives \(w=0\). ∎

At the non-stationary core-Hamiltonian density of H\(_6\) (6-31G, 2.0 Å) the finite-difference gradient has norm 0.657 Eh in \(a_{1g}\) and \(3\times10^{-9}\) Eh in everything else.

**Proof of (c).** At second order \(\mathcal R^TM\mathcal R=M\), so \(M\) commutes with every \(\mathcal R(g)\) and with the projectors \(\Pi_\Gamma\), which are linear combinations of them. Hence \(\Pi_\Gamma M\Pi_{\Gamma'}=M\Pi_\Gamma\Pi_{\Gamma'}=0\) for \(\Gamma\neq\Gamma'\). A symmetry-constrained minimisation makes only the totally symmetric block non-negative and says nothing about the others. Let \(v\) be a unit eigenvector with \(\lambda<0\) in a non-symmetric block. By (4), \(E(sv)=E_0+2\lambda s^2+O(s^3)<E_0\) for small \(s\neq0\). \(P(sv)\) is not invariant, because \(\mathcal Rv\neq v\) for some \(g\) and distinct small \(\kappa\) give distinct \(P\). The real symmetric matrices with \((P/2)^2=P/2\) and \(\operatorname{tr}P=2n\) form a closed bounded set on which \(E\) is continuous, so \(E\) attains a minimum \(E_{\min}<E_0\). Equation (4) written at that minimum forces \(F_{ai}=0\), so it is a Hartree–Fock solution. If no invariant determinant lies below \(E_0\), it is not invariant. ∎

The broken solution \(P_b\) comes with degenerate copies \(DP_bD^T\), as many as the index in \(G\) of the subgroup that leaves it invariant, and part (a) applied to that subgroup supplies the labels that survive. If all irreps of \(G\) are one-dimensional, labelled orbitals would make \(P_b\) invariant, so \(P_b\) admits no \(G\) labels at all. With degenerate irreps, a non-integer \(\operatorname{tr}\Pi_\Gamma P_b/2\) in the basis space proves the same, as it did for H\(_6\).

For a one-dimensional \(\Gamma\) more can be said. Some \(g\) has \(\mathcal Rv=-v\), so \(E(sv)=E(-sv)\) and all odd powers vanish. The elements with character \(+1\) form a subgroup \(H\) of index 2 that leaves \(P(sv)\) invariant. The \(H\)-invariant determinants form a closed bounded set, the minimum over it lies below \(E_0\), and by (b) applied to \(H\) it is a Hartree–Fock solution. Under the last hypothesis of (c) its symmetry is exactly \(H\), since no subgroup lies between \(H\) and \(G\). Whether it is a minimum must be read from its own \(M\).

## Where the statement stops

**The criterion is sufficient and local.** Positive blocks prove a local minimum only. For a degenerate irrep a cubic term can be allowed; for \(e_{2g}\) of the hexagon an amplitude \(z\) with \(k=2\) has \(z^3\) with \(k=6\equiv0\). If \(E-E_0=2\lambda s^2+c_3s^3+O(s^4)\) along a ray with \(c_3\neq0\) and small \(\lambda>0\), then at \(s=-4\lambda/c_3\) the two terms give \(32\lambda^3/c_3^2-64\lambda^3/c_3^2<0\), while the remainder is \(O(\lambda^4)\). A lower broken determinant then exists before the block turns negative. Conversely, if \(P_0\) is not the lowest invariant determinant, the minimum found in (c) may be another invariant one.

**Iteration does not reveal the saddle quickly.** Feed \(P_0+\delta_1P\) into \(F\). The same index counting gives

\[ \mathcal G[\delta_1P]_{ai}=\sum_{bj}2\kappa_{bj}\big[2(ai|bj)-\tfrac12(ab|ij)-\tfrac12(aj|bi)\big]=[(M-\Delta)\kappa]_{ai}, \]

where \(\Delta\) is diagonal with entries \(\varepsilon_a-\varepsilon_i\), positive under aufbau with a gap. First-order perturbation theory for the new eigenvectors gives \(\kappa'_{ai}=-\mathcal G_{ai}/(\varepsilon_a-\varepsilon_i)\), since mixing among occupied orbitals does not alter \(P\). One undamped Roothaan step is therefore \(\kappa'=(1-\Delta^{-1}M)\kappa\) to first order. \(\Delta^{-1}M\) is similar to \(\Delta^{-1/2}M\Delta^{-1/2}\), which by Sylvester's law of inertia has as many negative eigenvalues as \(M\), so a gain above 1 occurs exactly when \(M\) has a negative eigenvalue. A gain below \(-1\) needs an eigenvalue of \(\Delta^{-1}M\) above 2; it makes undamped iteration oscillate with growing amplitude but signals no lowering of the energy. This happens at 3.2 Å: the \(e_{1u}\) rotations arise only from \(e_{1u}\to e_{2g}\), so their gain is \(1-0.3391/0.15307=-1.215\), and the \(e_{2g}\) and \(b_{1u}\) blocks contain still larger negative gains, \(-1.31\) and \(-1.92\). A general seed therefore drives undamped iteration away from \(P_0\) by oscillation along \(b_{1u}\) before the unstable mode shows. For the \(b_{2u}\) mode at 3.2 Å the gap is 0.15307 Eh and the gain is \(1+0.012220/0.15307=1.0798\), as the program finds by taking the step. A \(b_{2u}\) seed grows tenfold in \(\ln10/\ln1.0798\approx30\) steps, and a seed that is exactly zero stays zero by (a). In exact arithmetic an iteration started at \(P_0\) therefore stays at this saddle, where aufbau and a positive gap both hold. Other invariant starts may settle elsewhere: at this distance \(b_{1u}^2e_{2g}^4\) also satisfies aufbau with its own Fock operator, so in exact arithmetic an iteration started there remains there, 0.123 Eh above \(P_0\); in floating point, rounding errors carry undamped iteration away from it within about 50 steps.

**Other classes of rotation.** Complex rotations are outside the statement. Spin-unrestricted ones have their own matrix. With spin densities \(P^\sigma=e^{K^\sigma}Ne^{-K^\sigma}\), the energy is \(\operatorname{tr}hP+\frac12\sum P_{pq}P_{rs}(pq|rs)-\frac12\sum_\sigma\sum P^\sigma_{pq}P^\sigma_{rs}(pr|qs)+E_{\rm nuc}\), \(P=P^\alpha+P^\beta\). For \(\kappa^\alpha=-\kappa^\beta=\kappa\) the first-order changes are \(\pm A\), which cancel in \(P\) and remove the Coulomb term. The second-order changes add to \(2KA\) as before, and the exchange term is \(-\frac12\cdot2\,\kappa_{ai}\kappa_{bj}[2(ab|ij)+2(aj|bi)]\), also as before. The triplet matrix is thus \(M\) without \(4(ai|bj)\), with the same block structure. The omitted form \(\sum\kappa_{ai}\kappa_{bj}(ai|bj)\) is the Coulomb self-repulsion of the distribution \(\sum\kappa_{ai}\varphi_a\varphi_i\) and is non-negative, so the lowest triplet eigenvalue never exceeds the lowest singlet one. In H\(_6\)/STO-3G the triplet \(b_{1u}\) block turns negative at 1.18 Å and reaches \(-0.600\) Eh at 3.2 Å (1.21 Å and \(-0.402\) Eh in 6-31G, 1.22 Å and \(-0.378\) Eh in cc-pVDZ). The bond-alternating state is therefore a minimum within real RHF, in a region where the symmetric determinant is far more unstable towards alternating spins. The breaking is a property of the single-determinant energy: a non-degenerate exact eigenstate is multiplied by a character of modulus one under each \(g\) and has an invariant density.

**Beyond the minimal basis.** Equation (2) relies on the single \(b_{2u}\) mode and the absence of \(a_{1g}\) rotations, whereas the theorem does not. In 6-31G the 27 rotations include an \(a_{1g}\) block of dimension 2. At 4.0 Å its lowest eigenvalue is \(+1.09\) Eh, so the symmetry-constrained problem has a firm minimum at \(-2.305920\) Eh, while the \(b_{2u}\) block reaches \(-0.0157\) Eh. Free minimisation lowers the energy by 0.00557 Eh (0.151 eV), to a density that the program verifies to be stationary, invariant under \(H\) and not under \(r_1\). The onset lies at 3.07 Å in this basis, against 2.82 Å in STO-3G. Neither value is converged: cc-pVDZ puts the onset at 3.16 Å and cc-pVTZ near 3.18 Å, and at 4.0 Å cc-pVDZ gives a \(b_{2u}\) eigenvalue of \(-0.0133\) Eh and a lowering of 0.00400 Eh.

## Table of computed values

```
H6 6-31G R=2.0 A, core-Hamiltonian start
asymmetry of P after 8 free Roothaan steps = 4.7e-15
gradient norm a1g = 0.6571 Eh, rest = 2.7e-09 Eh
H6 STO-3G R=2.0 A lowest M per block [dimension] (Eh):
b1u[2] +0.2763 b2u[1] +0.0763 e1u[2] +0.4812 e2g[4] +0.2660
STO-3G singlet b2u onset Rc = 2.8169 A
H6 STO-3G R=3.2 A
orbital energies (Eh): a1g -0.1928 e1u -0.1579 e1u -0.1579 e2g -0.0048 e2g -0.0048 b1u +0.0307
invariant determinants (Eh): a1ge1u -1.93216 a1ge2g -1.76067 b1ue1u -1.76064 b1ue2g -1.80926
asymmetry of F for half-filled e shells = 0.1620 Eh
lowest M per block [dimension] (Eh):
b1u[2] +0.1018 b2u[1] -0.0122 e1u[2] +0.3391 e2g[4] +0.0781
max |finite-difference Hessian/4 - M| = 2.7e-07 Eh
E symmetric = -1.932163 Eh, gap = 0.15307 Eh
lam = -0.012220 Eh, b = 0.055093 Eh
gamma12 = 0.16536 Eh, gamma14 = 0.08268 Eh, 2g/3 = 0.05512 Eh
u* formula = 0.22180, e2g weight found = 0.22180, theta* = 19.45 deg
E broken (free minimisation) = -1.934874 Eh
dE found = -0.002710 Eh = -0.0738 eV, -lam^2/b = -0.002710 Eh
bond orders: symmetric 0.6667, broken 0.9553 and 0.2301
broken occupied energies (Eh): -0.1865 -0.1638 -0.1638
broken: lowest M = 0.02173 Eh, -lam(2-u*) = 0.02173 Eh
Roothaan gain found = 1.07983, 1-lam/gap = 1.07983
triplet b1u eigenvalue = -0.59972 Eh, triplet onset R = 1.1821 A
H6 6-31G R=4.0 A lowest M per block [dimension] (Eh):
a1g[2] +1.0935 a2g[1] +1.1283 b1u[4] +0.0716 b2u[2] -0.0157 e1u[8] +0.2398 e2g[10] +0.0536
E symmetric = -2.305920 Eh, dE broken = -0.005566 Eh = -0.1514 eV
6-31G singlet b2u onset Rc = 3.0671 A
PPP: t = 0.25 eV, gamma11,12,13,14 = [12.0, 6.0, 4.0, 3.0] eV, critical t = g/6 = 0.500 eV
PPP: lam = -0.5000 eV, b = 2.0000 eV, u* = 0.2500, dE = -0.1250 eV
```
